# Two permittivities and a defect energy from three tetragonal supercells

## The problem

A closed-shell defect of charge $q=-1$ (in units of $e$) sits in a tetragonal insulator. The setting is an aluminium acceptor on a titanium site in rutile TiO$_2$. Its uncorrected energies have been obtained in three periodic cells with edges $(a,a,c)$:

| cell | $a$ (nm) | $c$ (nm) | $E$ (eV) |
|---|---|---|---|
| 1 | 0.92 | 0.90 | 2.9019 |
| 2 | 1.38 | 0.90 | 2.9939 |
| 3 | 0.92 | 1.80 | 2.9929 |

The ions are clamped at their bulk positions, so only electrons screen the charge. All energies share one bulk potential reference, one Fermi level and one set of chemical potentials. A uniform background neutralizes each cell. The defect has no dipole, and its charge is compact enough to be treated as a point.

Find the in-plane permittivity $\varepsilon_p$, the axial permittivity $\varepsilon_z$, and the energy $E_{\rm iso}$ of the isolated defect.

The energies are synthetic: they were generated from a point-charge model with known inputs and rounded to 0.1 meV. They are not density-functional results for aluminium.

## A tempting solution

In an isotropic medium the interaction of the charge with its images and background is inversely proportional to $\varepsilon$. Write it as $-\beta_i/\varepsilon$, where $\beta_i$ depends on the cell alone. For the three cells, $\beta=(2.2364,\,1.5980,\,1.4489)$ eV. Then

$$E_i=E_{\rm iso}-\frac{\beta_i}{\varepsilon}.$$

Cells 1 and 2 differ only in $a$, so their difference seems to measure the in-plane permittivity:

$$\varepsilon_p\stackrel{?}{=}\frac{\beta_1-\beta_2}{E_2-E_1}=\frac{0.6384}{0.0920}=6.94 .$$

Cells 1 and 3 differ only in $c$, so they seem to measure the axial one:

$$\varepsilon_z\stackrel{?}{=}\frac{\beta_1-\beta_3}{E_3-E_1}=\frac{0.7875}{0.0910}=8.65 .$$

Both values look reasonable.

## Where it fails

Each pair also yields an isolated energy. The first gives $2.9019+2.2364/6.94=3.224$ eV, the second $2.9019+2.2364/8.65=3.160$ eV. One defect has received two energies, 64 meV apart.

The remaining pair is worse. Since $\beta_2>\beta_3$, any positive isotropic permittivity requires $E_3>E_2$. The data have $E_3$ lower by 1.0 meV, so this pair would demand a negative permittivity.

The fault is the assignment of one permittivity to one cell edge. Lengthening $c$ moves images along the axis, but their interaction with the charge is not set by $\varepsilon_z$ alone. The coordinate stretching used below shows that a point charge in the infinite medium has a potential proportional to $1/\sqrt{\varepsilon_p\varepsilon_z\rho^2+\varepsilon_p^2z^2}$ at lateral distance $\rho$ and height $z$. An image directly above the charge is therefore screened by $\varepsilon_p$ only, and one in the same plane by $\sqrt{\varepsilon_p\varepsilon_z}$. Anisotropy therefore changes the effective *shape* of the lattice as well as the strength of the interaction. One energy formula containing both permittivities must describe all three cells.

## The anisotropic image energy

Let $K=e^2/(4\pi\epsilon_0)=1.439965$ eV nm and $\Omega=a^2c$. For a unit charge, define $\phi$ as the periodic solution, with zero cell average, of

$$\nabla\cdot\boldsymbol{\varepsilon}\nabla\phi=-4\pi\Big[\sum_{\mathbf R}\delta(\mathbf r-\mathbf R)-\frac1\Omega\Big].$$

In linear response the electrostatic energy is half the integral of charge times potential. The background contributes nothing because $\phi$ averages to zero. The potential of the single charge in the infinite medium already belongs to $E_{\rm iso}$, so it is subtracted. What remains is $\tfrac12Kq^2\phi_{\rm reg}(0)$, where $\phi_{\rm reg}$ is the part of $\phi$ that stays finite at the charge.

**Stretching the coordinates.** Put $x=\sqrt{\varepsilon_p}\,X$, $y=\sqrt{\varepsilon_p}\,Y$, $z=\sqrt{\varepsilon_z}\,Z$. The operator on the left becomes the ordinary Laplacian. Both the delta function and $1/\Omega$ acquire the factor $1/(\varepsilon_p\sqrt{\varepsilon_z})$. The problem is now a vacuum one with edges $a/\sqrt{\varepsilon_p}$ and $c/\sqrt{\varepsilon_z}$, whose ratio is

$$t=\frac ca\,\kappa,\qquad \kappa=\sqrt{\varepsilon_p/\varepsilon_z}.$$

A vacuum potential scales as the inverse of the lateral edge, which supplies a factor $\sqrt{\varepsilon_p}/a$. The total prefactor is

$$\frac{1}{\varepsilon_p\sqrt{\varepsilon_z}}\,\frac{\sqrt{\varepsilon_p}}{a}=\frac ga,\qquad g=\frac1{\sqrt{\varepsilon_p\varepsilon_z}}.$$

Let $-A(t)$ be the regular potential at the charge for a vacuum lattice with edges $(1,1,t)$. Then

$$E=E_{\rm iso}-\frac{Kq^2g}{2a}A(t).$$

**Summing by planes.** Expand the potential of the $(1,1,t)$ lattice in lateral waves $e^{2\pi i\mathbf n\cdot\boldsymbol\rho}$, with $\mathbf n$ a pair of integers, $n=|\mathbf n|$, and amplitudes $u_{\mathbf n}(z)$.

For $\mathbf n=0$, between planes $u''=4\pi/t$, so $u=(2\pi/t)(z-t/2)^2+C$. Its slope is $-2\pi$ just above a plane and $+2\pi$ just below the next, which gives the required jump of $-4\pi$. Zero average requires $\pi t/6+C=0$. Hence

$$u_0(0)=\frac{\pi t}{2}-\frac{\pi t}{6}=\frac{\pi t}{3}.$$

For $\mathbf n\ne0$, $u''=(2\pi n)^2u$ between planes, with the same slope jump. The periodic solution is

$$u_{\mathbf n}(z)=\frac{\cosh[2\pi n(z-t/2)]}{n\sinh(\pi nt)},\qquad u_{\mathbf n}(0)=\frac{\coth(\pi nt)}{n}.$$

Use $\coth x=1+2/(e^{2x}-1)$. The second part gives a rapidly convergent sum. The first part belongs to a single plane, and its sum diverges until the self-potential is removed. At height $z$ above the charge the self-potential is $1/z$, so the constant needed is

$$-M=\lim_{z\to0}\Big[\sum_{\mathbf n\neq0}\frac{e^{-2\pi nz}}{n}-\frac1z\Big].$$

**The single-plane constant.** Start from the Gaussian integral

$$\frac{e^{-2\pi nz}}n=\int_0^\infty\frac{du}{\sqrt u}\,e^{-\pi n^2u-\pi z^2/u}$$

and split it at $u=1$. For $u>1$ the limit $z\to0$ is harmless and gives

$$S=\sum_{\mathbf n\ne0}\frac{\operatorname{erfc}(\sqrt\pi\,n)}n .$$

For $u<1$, expand the periodic function $\sum_{\mathbf m}e^{-\pi|\mathbf x+\mathbf m|^2/u}$ in a Fourier series. Its coefficients are $u\,e^{-\pi n^2u}$. Setting $\mathbf x=0$ and removing the $\mathbf n=0$ term gives

$$\sum_{\mathbf n\ne0}e^{-\pi n^2u}=\frac1u-1+\frac1u\sum_{\mathbf m\ne0}e^{-\pi m^2/u}.$$

These three terms are integrated in turn, with $v=1/u$ in the first and third:

- The first gives $\int_1^\infty v^{-1/2}e^{-\pi z^2v}dv$. Over $0<v<\infty$ this integral equals $1/z$, and the missing interval $0<v<1$ contributes 2 as $z\to0$. The result is $1/z-2$.
- The second gives $-\int_0^1u^{-1/2}du=-2$.
- The third gives $\sum_{\mathbf m\ne0}\int_1^\infty v^{-1/2}e^{-\pi m^2v}dv=S$.

The divergent $1/z$ cancels, leaving $-M=-4+2S$. Therefore

$$M=4-2\sum_{\mathbf n\ne0}\frac{\operatorname{erfc}(\sqrt\pi\,n)}n=3.900265,$$

$$A(t)=M-\frac{\pi t}3-\sum_{\mathbf n\ne0}\frac{2}{n(e^{2\pi nt}-1)} .$$

For a cubic cell in an isotropic medium, $t=1$ and $A=2.837297$. Direct three-dimensional Fourier sums, extrapolated to zero charge width, agree with the energy formula to about 0.0001 meV for four combinations of cell and permittivities.

## Solving for the three unknowns

Define $f_i(\kappa)=A(\kappa c_i/a_i)/a_i$. The three equations are

$$E_i=E_{\rm iso}-\frac{Kq^2g}{2}f_i(\kappa).$$

Subtraction removes $E_{\rm iso}$:

$$E_1-E_2=-\frac{Kq^2g}{2}(f_1-f_2),\qquad E_1-E_3=-\frac{Kq^2g}{2}(f_1-f_3).$$

Multiplying the first by $f_1-f_3$ and the second by $f_1-f_2$ makes the right sides equal, so $g$ drops out:

$$(E_1-E_2)(f_1-f_3)=(E_1-E_3)(f_1-f_2).$$

This is one equation for $\kappa$, solved by bracketing a sign change of the difference between its sides. A scan from $\kappa=0.3$ to 4.0 found one root, $\kappa=0.90713$. The scan is numerical evidence over that range, not a proof of uniqueness for arbitrary cells.

At the root:

| cell | $t$ | $A$ | $f$ (nm$^{-1}$) |
|---|---|---|---|
| 1 | 0.88741 | 2.93833 | 3.19384 |
| 2 | 0.59161 | 3.04755 | 2.20837 |
| 3 | 1.77483 | 2.04156 | 2.21908 |

The left side is $(-0.0920)(0.97476)=-0.08968$, and the right side is $(-0.0910)(0.98547)=-0.08968$, in eV nm$^{-1}$. Then

$$g=-\frac{2(E_1-E_2)}{Kq^2(f_1-f_2)}=\frac{0.1840}{1.439965\times0.98547}=0.12967 .$$

Since $\kappa/g=\varepsilon_p$ and $g\kappa=1/\varepsilon_z$,

$$\varepsilon_p=\frac{0.90713}{0.12967}=7.00,\qquad \varepsilon_z=\frac1{0.12967\times0.90713}=8.50,$$

$$E_{\rm iso}=2.9019+\tfrac12(1.439965)(0.12967)(3.19384)=3.200\ {\rm eV},$$

or 308.8 kJ/mol. The inputs used to generate the data were 7.00, 8.50 and 3.2000 eV.

The recovered parameters predict 3.0072 eV for a fourth cell, $a=1.38$ nm and $c=1.50$ nm, which was not used in the fit. The direct Fourier calculation with the original inputs gives the same value to 0.1 meV, the precision of the supplied energies.

The tempting permittivities were close to these, but not because they measured the two axes. The value 6.94 lies below both true permittivities and 8.65 lies above both, so neither is even an average of them.

The image energies show how anisotropy can hide. Compare the anisotropic result with an isotropic one using the arithmetic mean permittivity, $(2\varepsilon_p+\varepsilon_z)/3=7.50$:

| cell | anisotropic (meV) | isotropic mean (meV) |
|---|---|---|
| 1 | −298.2 | −298.3 |
| 2 | −206.2 | −213.1 |
| 3 | −207.2 | −193.2 |

Cell 1 is nearly cubic. In a cubic cell the three axes are equivalent, so to first order the energy responds equally to a small change of permittivity along each axis, and only their arithmetic mean matters. Such a cell barely reveals anisotropy of this size. The flat and elongated cells do, with errors of 7 and 14 meV of opposite sign.

## When three different shapes are not enough

When $t$ is large, the exponential sum in $A$ is negligible. Using $g\kappa=1/\varepsilon_z$,

$$E\simeq E_{\rm iso}-\frac{Kq^2}{2}\left[\frac{Mg}{a}-\frac{\pi c}{3\varepsilon_z a^2}\right].$$

If every cell has the same $a$, the slope in $c$ determines $\varepsilon_z$. The constant part contains only the combination $E_{\rm iso}-Kq^2Mg/(2a)$, so $\varepsilon_p$ and $E_{\rm iso}$ cannot be separated. For $a=0.92$ nm, $c=1.8$, 2.7 and 3.6 nm, and $\varepsilon_z$ held at 8.5, replacing $\varepsilon_p=7$ by 14 shifts all three energies by 115.9 meV, equal within 0.012 meV. A change in $E_{\rm iso}$ would hide it, although the three shapes differ.

Cells of one shape and different sizes fail in another way. Then $A(t)$ is a common factor, and the size dependence yields $E_{\rm iso}$ and the product $gA$, but not $g$ and $\kappa$ separately. At the shape of cell 1, the pair $(\varepsilon_p,\varepsilon_z)=(7,8.5)$ is indistinguishable from $(6.29,10)$.

The present set changes $a$ once and $c$ once. In the large-$t$ limit the unknowns multiply the columns $1$, $1/a$ and $c/a^2$. For cells $(a_1,c_1)$, $(a_2,c_1)$, $(a_1,c_2)$, the determinant has magnitude

$$\frac{|c_2-c_1|}{a_1^2}\left|\frac1{a_2}-\frac1{a_1}\right|,$$

which is nonzero when both edges are varied. This limit misses the image energy by about 3 meV in cell 1 and 16 meV in cell 2, and is accurate only for cell 3, which is why the full $A(t)$ was used above.

## How accurate the inputs must be

Rounding each energy by up to 0.05 meV can move the permittivities by about 0.01 and $E_{\rm iso}$ by about 0.3 meV, to linear order. Independent errors of 1 meV rms are more serious: they give standard errors of 0.11 in $\varepsilon_p$, 0.13 in $\varepsilon_z$ and 3.3 meV in $E_{\rm iso}$. Independent errors of a few meV therefore leave even the first decimal of the permittivities uncertain.

A real defect charge also has a finite extent. Give it a Gaussian profile with standard deviation $\sigma$ along each axis. The interaction of two such charges is the point interaction averaged over a Gaussian of variance $2\sigma^2$ per axis, which to leading order adds $\sigma^2\nabla^2\phi_{\rm reg}$ to the potential. In an isotropic medium only the background acts as a source of $\phi_{\rm reg}$ at the site, so $\nabla^2\phi_{\rm reg}=4\pi/(\varepsilon\Omega)$ and

$$\Delta E=\frac{Kq^2}{2}\,\sigma^2\,\frac{4\pi}{\varepsilon\Omega}=\frac{2\pi Kq^2\sigma^2}{\varepsilon\Omega}.$$

With anisotropy the coefficient depends on cell shape. At fixed shape it still falls as $1/\Omega$, because $\phi_{\rm reg}$ scales as inverse length and two derivatives add two more powers.

For $\sigma=0.05$ nm, fitting the point-charge formula to the three cells gives errors of $+0.18$ in $\varepsilon_p$, $+0.17$ in $\varepsilon_z$ and $-3.0$ meV in $E_{\rm iso}$. Doubling every edge reduces them to $+0.045$, $+0.041$ and $-0.38$ meV. The factors of about 4 and 8 follow from scaling: the unwanted term falls as $L^{-3}$, while the signal that determines the permittivities falls as $L^{-1}$.

## Reading the result for a real oxide

Aluminium-doped TiO$_2$ has been studied as a high-permittivity capacitor dielectric. The lattice lengths behind the cells (0.46 and 0.30 nm) and the electronic permittivities are rough values for rutile; the 3.2 eV is a round model choice. In a real device the clamped-ion assumption fails, because the ions relax. If they are also allowed to relax in the supercell calculation, then with rough static permittivities of 90 in plane and 170 along the axis, the image energy in cell 1 shrinks from −298 to −19 meV. Relaxation also brings an elastic cost: a defect that would expand its cell by $\Delta V$, but is held at fixed volume, lies about $B\Delta V^2/(2\Omega)$ above the same defect in a freely relaxed cell. For assumed values $B=210$ GPa and $\Delta V=0.005$ nm$^3$, this is 22 meV in cell 1. The size error relative to the isolated defect is smaller, because the surrounding crystal also resists the expansion. In an isotropic solid with shear modulus $\mu$ it is reduced by the factor $B/(B+4\mu/3)$, which for an assumed $\mu=112$ GPa leaves about 13 meV, still of the same order as the 19 meV electrostatic term. A purely electrostatic fit to relaxed energies would then be unreliable in cells of this size. Clamped-ion energies avoid that difficulty, but the resulting $E_{\rm iso}$ excludes relaxation, which must be found separately with its own size corrections. The remaining digits are in the numerical output below.

## Table of computed values

```
K = 1.439965 eV nm; charge = -1 e; M = 3.900265
A(1) = 2.837297
largest plane/Fourier difference = 0.000100 meV
rough lattice lengths: a0 = 0.46, c0 = 0.30 nm
hidden inputs: eps_p = 7.00, eps_z = 8.50, E_iso = 3.2000 eV
cell 1: 2x2x3, a = 0.92 nm, c = 0.90 nm, E = 2.9019 eV
cell 2: 3x3x3, a = 1.38 nm, c = 0.90 nm, E = 2.9939 eV
cell 3: 2x2x6, a = 0.92 nm, c = 1.80 nm, E = 2.9929 eV
root kappa = 0.90713; g = 0.129666
scan: kappa 0.3 to 4.0, one root
cell 1: t = 0.88741, A = 2.93833, f = 3.19384 nm^-1
cell 2: t = 0.59161, A = 3.04755, f = 2.20837 nm^-1
cell 3: t = 1.77483, A = 2.04156, f = 2.21908 nm^-1
recovered eps_p = 6.9959; eps_z = 8.5017
recovered E_iso = 3.20007 eV = 308.76 kJ/mol
rounding bounds: eps_p 0.0076, eps_z 0.0093, E_iso 0.275 meV
cell 1: image energy -298.17 meV; isotropic-mean value -298.27 meV
cell 2: image energy -206.17 meV; isotropic-mean value -213.13 meV
cell 3: image energy -207.17 meV; isotropic-mean value -193.24 meV
arithmetic mean permittivity = 7.4979
held-out cell: a = 1.38, c = 1.50 nm
held-out energy: predicted 3.00723, Fourier 3.00723 eV
1 meV rms noise: eps_p 0.106, eps_z 0.126, E_iso 3.29 meV
common a = 0.92 nm; c = 1.8, 2.7, 3.6 nm; eps_p 7 versus 14:
  common shift -115.895 meV, spread 0.01160 meV
common shape: (7, 8.5) matches (6.2875, 10), error 0.000015 meV
Gaussian charge width = 0.050 nm
cell scale 1: bias eps_p +0.1842, eps_z +0.1662, E_iso -3.027 meV
cell scale 2: bias eps_p +0.0452, eps_z +0.0410, E_iso -0.378 meV
bias ratios: eps_p 4.079, eps_z 4.059, E_iso 8.004
rough static permittivities: 90, 170
relaxed-ion image energy, cell 1 = -19.31 meV
rough elastic inputs: B = 210 GPa, dV = 0.005 nm^3
elastic energy scale, cell 1 = 21.51 meV
```
